# Bloch-mode matching and unitary scattering at a tight-binding grain boundary: a numerical check

```python
"""
Result under test: Bloch modes of two leads, found from
    [V^+ + lam (H0-E) + lam^2 V] u = 0,
sorted by decay or by flux and matched across a boundary, give a unitary
flux-normalized scattering matrix S and the correct transmission T.
H0: Hermitian cell block; V: coupling from cell j to j+1; lam: Bloch factor;
rate: dE/dtheta for lam=exp(i theta), equal to hbar times the cell flux.
Example: mirror tilt boundary of a square lattice with one orbital per site.
Energies are in eV and lengths in nm. kL is the wavevector along the
boundary times the coincidence period L.
"""
import numpy as np
from types import SimpleNamespace
from scipy.linalg import eig, null_space
from scipy.constants import h, e, k as k_boltzmann

dag = lambda m: m.conj().T


def finite_modes(H0, V, E):
    n = len(H0)
    I, Z = np.eye(n), np.zeros((n, n))
    A = np.block([[Z, I], [-dag(V), E * I - H0]]).astype(complex)
    B = np.block([[I, Z], [Z, V]]).astype(complex)
    (alpha, beta), z = eig(A, B, homogeneous_eigvals=True)
    keep = (abs(alpha) > 1e-9 * abs(beta)) & (abs(beta) > 1e-9 * abs(alpha))
    lam, z = alpha[keep] / beta[keep], z[:, keep]
    u = np.where(abs(lam) <= 1, z[:n], z[n:])
    return lam, u / np.linalg.norm(u, axis=0)


def lead_modes(H0, V, E, resolve=True):
    """Forward and backward sets; factor is for one step away from the source."""
    n = len(H0)
    lam, u = finite_modes(H0, V, E)
    circle = abs(np.log(abs(lam))) < 1e-7
    forward, backward = [], []
    todo = list(np.flatnonzero(circle))
    while todo:
        group = [i for i in todo if abs(lam[i] - lam[todo[0]]) < 1e-6]
        todo = [i for i in todo if i not in group]
        phase = lam[group].mean()
        phase /= abs(phase)
        q = np.linalg.qr(u[:, group])[0]
        flux = 1j * phase * dag(q) @ V @ q
        rate, rotation = np.linalg.eigh(flux + dag(flux))
        vectors = q @ rotation
        if not resolve and len(group) == 2:
            # another valid eigenvector basis, but not an orthogonal one
            vectors[:, 1] = (vectors[:, 0] + vectors[:, 1]) / np.sqrt(2)
        for r, v in zip(rate, vectors.T):
            assert abs(r) > 1e-10, "energy at a band edge"
            (forward if r > 0 else backward).append((phase, v, r))

    def assemble(open_modes, tail, tail_factor, kernel, invert):
        vectors = np.array([m[1] for m in open_modes], complex).reshape(-1, n).T
        phases = np.array([m[0] for m in open_modes], complex)
        phases = phases.conj() if invert else phases
        U = np.hstack([vectors, u[:, tail], kernel])
        factor = np.concatenate([phases, tail_factor, np.zeros(kernel.shape[1])])
        assert U.shape[1] == n, "number of outgoing modes differs from n"
        return SimpleNamespace(U=U, factor=factor, n_open=len(open_modes),
                               n_tail=int(tail.sum()),
                               rate=np.array([abs(m[2]) for m in open_modes], float))

    inside = ~circle & (abs(lam) < 1)
    outside = ~circle & (abs(lam) > 1)
    return (assemble(forward, inside, lam[inside],
                     null_space(dag(V), rcond=1e-10), False),
            assemble(backward, outside, 1 / lam[outside],
                     null_space(V, rcond=1e-10), True))


def scatter(parts, E, tails="decaying", resolve=True):
    """Return S, the unnormalized amplitudes, and the left channel count."""
    HL, VL, KL, HC, KR, HR, VR = parts
    fL, bL = lead_modes(HL, VL, E, resolve)
    fR, bR = lead_modes(HR, VR, E, resolve)
    nL, nR = fL.n_open, fR.n_open
    assert nL == bL.n_open and nR == bR.n_open
    if nL + nR == 0:
        return np.zeros((0, 0)), np.zeros((0, 0)), 0
    UL, gL, UR, gR = bL.U, bL.factor, fR.U.copy(), fR.factor.copy()
    if tails == "omitted":
        UL, gL, UR, gR = UL[:, :nL], gL[:nL], UR[:, :nR], gR[:nR]
    if tails == "growing":
        s = slice(nR, nR + fR.n_tail)
        UR[:, s], gR[s] = bR.U[:, s], 1 / bR.factor[s]
    n, m, p = len(HL), len(HC), len(HR)
    eL, eC, eR = HL - E * np.eye(n), HC - E * np.eye(m), HR - E * np.eye(p)
    matrix = np.block([
        [dag(VL) @ (UL * gL) + eL @ UL, KL, np.zeros((n, UR.shape[1]))],
        [dag(KL) @ UL, eC, KR @ UR],
        [np.zeros((p, UL.shape[1])), dag(KR), eR @ UR + VR @ (UR * gR)]])
    inL, inR = fL.U[:, :nL], bR.U[:, :nR]
    source = -np.block([
        [dag(VL) @ (inL * fL.factor[:nL].conj()) + eL @ inL, np.zeros((n, nR))],
        [dag(KL) @ inL, KR @ inR],
        [np.zeros((p, nL)), eR @ inR + VR @ (inR * bR.factor[:nR].conj())]])
    x = np.linalg.lstsq(matrix, source, rcond=None)[0]
    if tails != "omitted":
        assert np.max(abs(matrix @ x - source)) < 1e-8
    start = UL.shape[1] + m
    amplitude = np.vstack([x[:nL], x[start:start + nR]])
    out_rate = np.concatenate([bL.rate, fR.rate])
    in_rate = np.concatenate([fL.rate, bR.rate])
    S = np.sqrt(out_rate)[:, None] * amplitude / np.sqrt(in_rate)
    return S, amplitude, nL


def defect(S):
    return np.max(abs(dag(S) @ S - np.eye(S.shape[1]))) if S.size else 0.0


def transmission(S, nL):
    return float(np.sum(abs(S[nL:, :nL])**2))


def surface_green(H0, outward, E, eta=1e-7):
    """Surface Green function by decimation; outward couples away from the edge."""
    z = (E + 1j * eta) * np.eye(len(H0))
    a, b = outward.astype(complex), dag(outward).astype(complex)
    edge, bulk = H0.astype(complex), H0.astype(complex)
    for _ in range(40):
        g = np.linalg.inv(z - bulk)
        edge = edge + a @ g @ b
        bulk = bulk + a @ g @ b + b @ g @ a
        a, b = a @ g @ a, b @ g @ b
    return np.linalg.inv(z - edge)


def green_transmission(parts, E, eta=1e-7, surfaces=None):
    """Transmission from surface Green functions, without Bloch modes."""
    HL, VL, KL, HC, KR, HR, VR = parts
    if surfaces is None:
        surfaces = (surface_green(HL, dag(VL), E, eta),
                    surface_green(HR, VR, E, eta))
    sL = dag(KL) @ surfaces[0] @ KL
    sR = KR @ surfaces[1] @ dag(KR)
    G = np.linalg.inv((E + 1j * eta) * np.eye(len(HC)) - HC - sL - sR)
    gamma = lambda s: 1j * (s - dag(s))
    return float(np.trace(gamma(sL) @ G @ gamma(sR) @ dag(G)).real)


# Rough model inputs for the metal sublattice of a TiN-like liner
a, t, E_F = 0.30, 0.60, -1.20
L = np.sqrt(5) * a
dds, ddp, ddd = -6.0, 4.0, -1.0       # canonical d-bond ratios
in_plane = 0.75 * dds + 0.25 * ddd


def boundary(kL, mirrored=True, lobes=False, shift=0.0):
    m = np.arange(-12, 13)
    right = (m > 0) & mirrored
    x, y = m * L / 5, 2 * L / 5 * np.where(right, -m, m)
    axis = np.arctan(0.5) * np.where(right, 1, -1)
    dx = x[None, :] - x[:, None]
    dy0 = y[None, :] - y[:, None]
    dy0 = dy0 - L * np.round(dy0 / L)
    H = np.diag(np.where(abs(m) <= 1, shift, 0.0)).astype(complex)
    for image in (-1, 0, 1):
        dy = dy0 + image * L
        d = np.hypot(dx, dy)
        bond = (d > 0.1 * a) & (d < 1.2 * a)
        hop = -t * (a / np.where(bond, d, a))**5
        if lobes:
            angle = np.arctan2(dy, dx)
            p, q = 2 * (axis[:, None] - angle), 2 * (axis[None, :] - angle)
            hop = hop * (np.cos(p) * np.cos(q)
                         + np.sin(p) * np.sin(q) * ddp / in_plane)
        H += np.where(bond, hop * np.exp(1j * kL * dy / L), 0)
    assert np.allclose(H, dag(H))
    L1, L0, C, R0, R1 = [slice(5 * i, 5 * i + 5) for i in range(5)]
    assert np.allclose(H[R0, R0], H[R1, R1])
    return (H[L0, L0], H[L1, L0], H[L0, C], H[C, C],
            H[C, R0], H[R0, R0], H[R0, R1])


def zone_average(E, nk=60, **options):
    channels = total = 0.0
    for kL in (np.arange(nk) + 0.5) * np.pi / nk:
        S, _, nL = scatter(boundary(kL, **options), E)
        assert defect(S) < 1e-7
        channels += nL / nk
        total += transmission(S, nL) / nk
    return channels, total


# Closed forms at kL=0: cos(2s)+cos(s)=-E/(2t), with lam=exp(5is)
p0 = boundary(0.0)
f0, b0 = lead_modes(p0[0], p0[1], E_F)
root = np.sqrt(9 - 4 * E_F / t)
s_open = np.arccos((-1 + root) / 4)
tail_exact = -np.exp(-5 * np.arccosh((1 + root) / 4))
rate_exact = 2 * t / 5 * (2 * np.sin(2 * s_open) + np.sin(s_open))
assert f0.n_open == 1 and f0.n_tail == 1
assert abs(f0.factor[0] - np.exp(5j * s_open)) < 1e-9
assert abs(f0.factor[1] - tail_exact) < 1e-9
assert abs(f0.rate[0] - rate_exact) < 1e-9
assert np.angle(f0.factor[0]) < 0      # a forward mode with negative phase

# Factor pairing, flux orthogonality, and response to a small imaginary energy
for kL in (1.0, 3.0):
    H0, V = boundary(kL)[:2]
    lam, u = finite_modes(H0, V, E_F)
    product = lam.conj()[:, None] * lam[None, :]
    assert np.all(np.min(abs(product - 1), axis=1) < 1e-8)
    X = dag(u) @ V @ u
    F = 1j * (X * lam[None, :] - lam.conj()[:, None] * dag(X))
    paired = abs(product - 1) < 1e-6
    assert np.max(abs(F[~paired])) < 1e-8 and np.min(abs(F[paired])) > 1e-6
    eta = 1e-6
    shifted = finite_modes(H0, V, E_F + 1j * eta)[0]
    mode = lead_modes(H0, V, E_F)[0]
    for factor, rate in zip(mode.factor[:mode.n_open], mode.rate):
        near = shifted[np.argmin(abs(shifted - factor))]
        assert abs(-np.log(abs(near)) * rate / eta - 1) < 1e-3

# Perfect crystal, and boundary against Green functions
for kL in (0.4, 1.0, 2.2, 3.0):
    S, _, nL = scatter(boundary(kL, mirrored=False), E_F)
    assert abs(transmission(S, nL) - nL) < 1e-8
    parts = boundary(kL)
    S, _, nL = scatter(parts, E_F)
    assert defect(S) < 1e-9
    assert abs(transmission(S, nL) - green_transmission(parts, E_F)) < 1e-4

# Different random leads with singular couplings
rng = np.random.default_rng(7)
rand = lambda i, j: rng.normal(size=(i, j)) + 1j * rng.normal(size=(i, j))
herm = lambda n: (lambda m: (m + dag(m)) / 4)(rand(n, n))
random_channels, random_defect, random_green = 0, 0.0, 0.0
for _ in range(20):
    parts = (herm(4), rand(4, 2) @ rand(2, 4) / 3, rand(4, 3) / 2, herm(3),
             rand(3, 5) / 2, herm(5), rand(5, 3) @ rand(3, 5) / 3)
    S, _, nL = scatter(parts, 0.1)
    random_channels += len(S)
    random_defect = max(random_defect, defect(S))
    random_green = max(random_green,
                       abs(transmission(S, nL) - green_transmission(parts, 0.1)))
assert random_channels > 10 and random_defect < 1e-7 and random_green < 1e-4

# Degenerate modes on a ring lead
ring = -(np.roll(np.eye(6), 1, 0) + np.roll(np.eye(6), -1, 0))
link = -np.eye(6)
parts = (ring, link, link, ring + herm(6), link, ring, link)
S, _, nL = scatter(parts, -0.7)
ring_good = defect(S)
ring_bad = defect(scatter(parts, -0.7, resolve=False)[0])
assert ring_good < 1e-8 and ring_bad > 1e-2
assert abs(transmission(S, nL) - green_transmission(parts, -0.7)) < 1e-4

# Opposite movers sharing one Bloch factor, at the band centre.
# Decimation is ill-conditioned there: its first step divides by eta and
# leaves a chain at its band edge. A chain of unit hopping at zero energy
# has the surface Green function -i, which serves as the reference.
Q = np.linalg.qr(rand(2, 2))[0]
V2, zero = Q @ np.diag([-1.0, 1.0]) @ dag(Q), np.zeros((2, 2))
centre = herm(2)
g_exact = -1j * np.eye(2)
parts = (zero, V2, V2, centre, V2, zero, V2)
S, _, nL = scatter(parts, 0.0)
T_centre = transmission(S, nL)
T_centre_green = green_transmission(parts, 0.0, surfaces=(g_exact, g_exact))
assert nL == 2 and defect(S) < 1e-9
assert abs(T_centre - T_centre_green) < 1e-4
decimation_error = np.max(abs(surface_green(zero, V2, 0.0) - g_exact))

# The same crossing moved to a Bloch angle of 1 rad, where decimation is sound
onsite = Q @ np.diag([2 * np.cos(1.0), -2 * np.cos(1.0)]) @ dag(Q)
parts = (onsite, V2, V2, centre, V2, onsite, V2)
S, _, nL = scatter(parts, 0.0)
crossing = lead_modes(onsite, V2, 0.0)
assert np.min(abs(crossing[0].factor[:, None]
                  - crossing[1].factor.conj()[None, :])) < 1e-7
T_cross, T_cross_green = transmission(S, nL), green_transmission(parts, 0.0)
assert nL == 2 and defect(S) < 1e-9
assert abs(T_cross - T_cross_green) < 1e-4

# One open channel: good tails, omitted tails, growing tails
one = boundary(1.0)
f1, b1 = lead_modes(one[0], one[1], E_F)
S1, _, n1 = scatter(one, E_F)
T1, T1_green = transmission(S1, n1), green_transmission(one, E_F)
S_omit = scatter(one, E_F, tails="omitted")[0]
S_grow = scatter(one, E_F, tails="growing")[0]
T_grow = transmission(S_grow, n1)
assert n1 == 1 and f1.n_tail == 1
assert defect(S_omit) > 1e-3
assert defect(S_grow) < 1e-8 and abs(T_grow - T1) > 1e-4

# Two open channels: flux factors are needed
two = boundary(3.0)
f2, b2 = lead_modes(two[0], two[1], E_F)
S2, A2, n2 = scatter(two, E_F)
T2 = transmission(S2, n2)
assert n2 == 2 and defect(S2) < 1e-9 and defect(A2) > 1e-3

# Fermi contour in units of 1/a, weighted by density of states
phi = (np.arange(2000) + 0.5) * 2 * np.pi / 2000
c, s = np.cos(phi), np.sin(phi)
low, high = np.zeros_like(phi), np.full_like(phi, np.pi)
for _ in range(60):
    r = (low + high) / 2
    below = -2 * t * (np.cos(r * c) + np.cos(r * s)) < E_F
    low, high = np.where(below, r, low), np.where(below, high, r)
kx, ky = r * c, r * s
weight = r / (2 * t * (c * np.sin(kx) + s * np.sin(ky)))
mean = lambda q: np.sum(weight * q) / np.sum(weight)
filling = np.mean(r**2) / (4 * np.pi)
channels_contour = np.max(2 * ky - kx) / np.pi

N_avg, T_avg = zone_average(E_F)
N_fine, T_fine = zone_average(E_F, nk=120)
assert abs(N_fine - channels_contour) < 1 / 120 + 1e-6
assert abs(T_avg - T_fine) < 0.02
# The area assumes a stack of identical planes a/sqrt(2) apart. In an fcc
# crystal alternate planes are shifted and meet the mirror differently, so
# the boundary resistance below doesn't apply to it.
area = L * a / np.sqrt(2)
unit = h / (2 * e**2) * area * 1e-14          # ohm cm2
contact = unit / N_fine
gamma_boundary = unit * (1 / T_fine - 1 / N_fine)

# Sizes of neglected effects
temperature = 378.0
kT = k_boltzmann * temperature / e
quantile = (np.arange(12) + 0.5) / 12
T_hot = np.mean([zone_average(E_F + kT * np.log(q / (1 - q)))[1]
                 for q in quantile])
site_shift = 0.3
T_up = zone_average(E_F, shift=site_shift)[1]
T_down = zone_average(E_F, shift=-site_shift)[1]
T_lobe = zone_average(E_F, lobes=True)[1]
t_out = -t * (ddp + ddd) / 2 / in_plane
plane_rms = np.sqrt(mean((8 * t_out * np.cos(kx / 2) * np.cos(ky / 2))**2) / 2)
mix = 2 * t * (ddp - ddd) / abs(in_plane)
mix_rms = np.sqrt(mean((mix * np.sin((kx - ky) / 2))**2) / 2)
N_lo, T_lo = zone_average(E_F - plane_rms)
N_hi, T_hi = zone_average(E_F + plane_rms)
damping = 0.2
speed = mean(2 * t * a * np.hypot(np.sin(kx), np.sin(ky)))

cfmt = lambda z: f"{z.real:+.5f}{z.imag:+.5f}i"
print(f"spacing a = {a:.2f} nm; hopping t = {t:.2f} eV; E = {E_F:.2f} eV")
print(f"coincidence period L = {L:.4f} nm; area per period = {area:.4f} nm2")
print(f"band filling per spin = {filling:.4f}")
print(f"rank of V = {np.linalg.matrix_rank(p0[1])} of {len(p0[1])}")
print(f"kL=0: forward lam = {cfmt(f0.factor[0])}")
print(f"kL=0: forward phase = {np.angle(f0.factor[0]):.4f} rad")
print(f"kL=0: forward rate = {f0.rate[0]:.5f} eV")
print(f"kL=0: decaying lam = {cfmt(f0.factor[1])}")
print(f"kL=1: forward lam = {cfmt(f1.factor[0])}")
print(f"kL=1: forward rate = {f1.rate[0]:.5f} eV")
print(f"kL=1: finite decaying lam = {cfmt(f1.factor[1])}")
print(f"kL=1: zero-lam modes = {len(f1.factor) - f1.n_open - f1.n_tail}")
print(f"kL=1: T from modes = {T1:.6f}; R = {abs(S1[0, 0])**2:.6f}")
print(f"kL=1: T from Green function = {T1_green:.6f}")
print(f"kL=1: unitarity defect = {defect(S1):.1e}")
print(f"kL=1: defect with tails omitted = {defect(S_omit):.4f}")
print(f"kL=1: growing tail, defect = {defect(S_grow):.1e}; T = {T_grow:.6f}")
for i in range(2):
    print(f"kL=3: left incoming {i+1}: lam = {cfmt(f2.factor[i])}, "
          f"rate = {f2.rate[i]:.5f} eV")
for i in range(2):
    print(f"kL=3: from left {i+1}: R to 1,2 = {abs(S2[0, i])**2:.5f}, "
          f"{abs(S2[1, i])**2:.5f}; T to 1,2 = {abs(S2[2, i])**2:.5f}, "
          f"{abs(S2[3, i])**2:.5f}")
print(f"kL=3: total T = {T2:.6f}; unitarity defect = {defect(S2):.1e}")
print(f"kL=3: defect without flux factors = {defect(A2):.4f}")
print(f"random leads: channels = {random_channels}, defect = {random_defect:.1e}")
print(f"random leads: largest T difference from Green = {random_green:.1e}")
print(f"ring lead: defect resolved = {ring_good:.1e}, unresolved = {ring_bad:.4f}")
print(f"opposite movers, band centre: T modes = {T_centre:.6f}, "
      f"Green = {T_centre_green:.6f}")
print(f"opposite movers, 1 rad: T modes = {T_cross:.6f}, "
      f"Green = {T_cross_green:.6f}")
print(f"decimation error of surface function at band centre = "
      f"{decimation_error:.1e}")
print(f"open channels per period: contour = {channels_contour:.4f}")
print(f"60 k points: channels = {N_avg:.4f}, T = {T_avg:.4f}")
print(f"120 k points: channels = {N_fine:.4f}, T = {T_fine:.4f}")
print(f"transmission per open channel = {T_fine / N_fine:.4f}")
print(f"ballistic contact term = {contact:.3e} ohm cm2")
print(f"specific boundary resistance (identical planes) = {gamma_boundary:.3e} ohm cm2")
print(f"thermal energy at {temperature:.0f} K = {kT:.4f} eV; T = {T_hot:.4f}")
print(f"site shift +/-{site_shift:.1f} eV: T = {T_up:.4f}, {T_down:.4f}")
print(f"with d-lobe misorientation: T = {T_lobe:.4f}")
print(f"interplane coupling rms = {plane_rms:.3f} eV")
print(f"energy lowered by this rms: channels = {N_lo:.4f}, T = {T_lo:.4f}")
print(f"energy raised by this rms: channels = {N_hi:.4f}, T = {T_hi:.4f}")
print(f"xy-xz orbital mixing rms = {mix_rms:.3f} eV")
print(f"damping = {damping:.1f} eV; mean free path = {speed / damping:.2f} nm")
print("OK")
```

Output:

```
spacing a = 0.30 nm; hopping t = 0.60 eV; E = -1.20 eV
coincidence period L = 0.6708 nm; area per period = 0.1423 nm2
band filling per spin = 0.1848
rank of V = 2 of 5
kL=0: forward lam = -0.97301-0.23075i
kL=0: forward phase = -2.9087 rad
kL=0: forward rate = 0.61828 eV
kL=0: decaying lam = -0.02562-0.00000i
kL=1: forward lam = -0.99988-0.01549i
kL=1: forward rate = 0.62532 eV
kL=1: finite decaying lam = -0.01563-0.03000i
kL=1: zero-lam modes = 3
kL=1: T from modes = 0.901862; R = 0.098138
kL=1: T from Green function = 0.901862
kL=1: unitarity defect = 1.9e-15
kL=1: defect with tails omitted = 0.0235
kL=1: growing tail, defect = 4.7e-12; T = 0.925577
kL=3: left incoming 1: lam = -0.24127+0.97046i, rate = 0.30021 eV
kL=3: left incoming 2: lam = +0.85665+0.51590i, rate = 0.14384 eV
kL=3: from left 1: R to 1,2 = 0.27424, 0.25067; T to 1,2 = 0.21621, 0.25887
kL=3: from left 2: R to 1,2 = 0.32509, 0.29027; T to 1,2 = 0.18445, 0.20019
kL=3: total T = 0.859720; unitarity defect = 6.3e-15
kL=3: defect without flux factors = 0.5369
random leads: channels = 35, defect = 8.1e-14
random leads: largest T difference from Green = 6.4e-06
ring lead: defect resolved = 1.8e-15, unresolved = 0.9403
opposite movers, band centre: T modes = 1.890848, Green = 1.890848
opposite movers, 1 rad: T modes = 1.231382, Green = 1.231382
decimation error of surface function at band centre = 5.1e-03
open channels per period: contour = 1.0811
60 k points: channels = 1.0833, T = 0.7417
120 k points: channels = 1.0833, T = 0.7414
transmission per open channel = 0.6844
ballistic contact term = 1.695e-11 ohm cm2
specific boundary resistance (identical planes) = 7.818e-12 ohm cm2
thermal energy at 378 K = 0.0326 eV; T = 0.7411
site shift +/-0.3 eV: T = 0.8761, 0.6728
with d-lobe misorientation: T = 0.6881
interplane coupling rms = 0.781 eV
energy lowered by this rms: channels = 0.6000, T = 0.4340
energy raised by this rms: channels = 1.5167, T = 1.0218
xy-xz orbital mixing rms = 0.591 eV
damping = 0.2 eV; mean free path = 2.00 nm
OK
```
